# Metal Mass and the Product of Phonon Frequencies in Fluorite Oxides, part 2

Cubic ZrO₂ and HfO₂ have one metal atom (mass \(M\)) and two oxygens (mass \(m\)) per primitive cell. They are compared at the same reduced wavevector, \(\mathbf q\) in units of \(2\pi/a\), with \(a\) the cubic lattice constant. The nuclei move harmonically, and the algebra is in atomic units (\(\hbar=1\)).

A plane wave has amplitudes \(U_{\kappa\alpha}\) for atom \(\kappa\), of mass \(m_\kappa\), and direction \(\alpha\). It obeys \(CU=\omega^2\mathcal MU\), where \(\mathcal M\) holds \(M\) three times and \(m\) six times. The force-constant matrix \(C(\mathbf q)\) is Hermitian, real at \(\mathbf q=0\), mass-free and assumed the same for both oxides; \(CU\) is minus the force amplitude. Equivalently, \(De=\omega^2e\) with \(D=\mathcal M^{-1/2}C\mathcal M^{-1/2}\) and \(e=\mathcal M^{1/2}U\).

Until part (g), \(C\) is taken to be positive definite at nonzero \(\mathbf q\), and \(\omega_j\) is the positive root. With \(P\) the product of the nine frequencies,

\[
\prod_{j=1}^9\omega_j^2=\frac{\det C}{M^3m^6},\qquad
\frac{P_{\mathrm{Zr}}}{P_{\mathrm{Hf}}}=\rho^{3/2},\qquad
\rho=\frac{M_{\mathrm{Hf}}}{M_{\mathrm{Zr}}}=1.9566.
\]

The geometric mean \(P^{1/9}\) has the ratio \(\rho^{1/6}\).

The example has \(a=5.1\) Å, \(\mathbf q=(2\pi/a)(0.3,0.2,0.1)\), masses 178.486 u (Hf), 91.224 u (Zr) and 15.999 u (O), and central springs of 4, 3 and 2 eV/Å² for metal–oxygen (8 bonds per cell), oxygen–oxygen and metal–metal pairs. Its single-mode Zr/Hf ratios run from 1.001 to 1.353. The product law was also tested at 200 random wavevectors with these springs. For a spring \(k\) along \(\hat{\mathbf n}\), joining atom \(i\) to atom \(j\) at separation \(\mathbf r\), let \(A=\hat{\mathbf n}\cdot\mathbf U_i\), \(B=\hat{\mathbf n}\cdot\mathbf U_j\) and \(z=e^{i\mathbf q\cdot\mathbf r}\). Then

\[
U^\dagger CU=\sum_{\text{bonds}}k\,|A-zB|^2\ge0 .
\]

Part (e) asks: **Number the modes of each oxide in order of increasing frequency. Find the smallest and largest values allowed for \(\omega_j(\mathrm{Zr})/\omega_j(\mathrm{Hf})\), and explain why the ratios in the example differ so much.**

**Solution.** Define the Rayleigh quotient

\[
Q(U)=\frac{U^\dagger CU}{U^\dagger\mathcal MU}.
\]

Choose mode vectors with \(U_i^\dagger\mathcal MU_k=\delta_{ik}\), which is the orthonormality of the vectors \(e\). For \(U=\sum_ia_iU_i\) the quotient becomes \(\sum_i\omega_i^2|a_i|^2/\sum_i|a_i|^2\), a weighted mean of the squared frequencies.

Let \(S\) be any \(j\)-dimensional space of displacement vectors. The modes \(j,\ldots,9\) span a space of dimension \(10-j\). The two dimensions add to 10 in a nine-dimensional space, so the spaces share a nonzero vector. For that vector \(Q\ge\omega_j^2\), hence the maximum of \(Q\) over \(S\) is at least \(\omega_j^2\). If \(S\) is spanned by the first \(j\) modes, the maximum equals \(\omega_j^2\). Therefore

\[
\omega_j^2=\min_{\dim S=j}\ \max_{U\in S,\,U\ne0}Q(U).
\]

For a given \(U\), the numerator of \(Q\) is the same in both oxides. Let \(|U_M|^2\) and \(|U_O|^2\) be the summed squared amplitudes on the metal and on the two oxygens. The denominator is \(N=M|U_M|^2+m|U_O|^2\), and since \(M_{\mathrm{Hf}}=\rho M_{\mathrm{Zr}}\) with \(\rho>1\),

\[
N_{\mathrm{Zr}}\le N_{\mathrm{Hf}}\le\rho N_{\mathrm{Zr}},
\qquad\text{so}\qquad
Q_{\mathrm{Hf}}\le Q_{\mathrm{Zr}}\le\rho\,Q_{\mathrm{Hf}} .
\]

These inequalities hold for every \(U\), so they survive the maximum and then the minimum. Taking square roots,

\[
1\le\frac{\omega_j(\mathrm{Zr})}{\omega_j(\mathrm{Hf})}\le\sqrt\rho=1.399 .
\]

Both limits can be reached. If \(C\) does not couple the metal to the oxygens, the modes can be chosen so that each moves only one kind of atom. A pure oxygen mode has the same frequency in both oxides, and a pure metal mode varies as \(M^{-1/2}\). Provided these modes keep their places in the numbering, their ratios are 1 and \(\sqrt\rho\).

At the 200 random wavevectors the single-mode ratios ran from 1.0000 to 1.3971, which satisfies both bounds.

To see what places a mode within this range, vary \(M\) continuously with \(C\) held fixed. For a nondegenerate mode, differentiate \(CU=\omega^2\mathcal MU\) with respect to \(M\), denoted by a prime:

\[
CU'=(\omega^2)'\mathcal MU+\omega^2\mathcal M'U+\omega^2\mathcal MU'.
\]

Multiply from the left by \(U^\dagger\). Since \(U^\dagger C=\omega^2U^\dagger\mathcal M\), the terms with \(U'\) cancel. The matrix \(\mathcal M'\) has ones on the three metal entries and zeros elsewhere, so

\[
(\omega^2)'\,U^\dagger\mathcal MU=-\omega^2|U_M|^2 .
\]

Multiply by \(M\), divide by \(\omega^2U^\dagger\mathcal MU\), and use \(d\ln\omega^2=2\,d\ln\omega\):

\[
\frac{d\ln\omega_j}{d\ln M}=-\frac{f_j}{2},\qquad
f_j=\frac{M|U_M|^2}{U^\dagger\mathcal MU}.
\]

Here \(f_j\) is the metal's share of the kinetic energy of the mode. Integrating from the zirconium to the hafnium mass shows that \(2\ln(\text{ratio})/\ln\rho\) is the mean share over that interval of \(\ln M\). Mode 1 of the example has ratio 1.333, giving \(2\times0.288/0.671=0.86\), so the metal carries most of its kinetic energy. Mode 7 has ratio 1.0013, giving about 0.004, so it is almost purely oxygen motion.

The shares also explain the product law. In terms of the normalized vector \(e_j\), \(f_j\) is the sum of its three squared metal components. The nine orthonormal vectors form a unitary matrix, so each component, squared and summed over all modes, gives one. Hence \(\sum_jf_j=3\) and \(d\ln P/d\ln M=-3/2\). A mode with less metal motion must be balanced by others with more.

### (f) What happens at zero wavevector?

**Explain why \(\mathbf q=0\) is excluded. Find the ratio for the product of the six optical frequencies there, and the ratio for the three acoustic frequencies as \(\mathbf q\to0\). Leave out long-range polar fields for now.**

**Solution.** Moving the whole crystal rigidly costs no energy and produces no forces. At \(\mathbf q=0\) this motion gives every atom the same displacement, so

\[
\sum_{\kappa'}C_{\kappa\alpha,\kappa'\beta}(0)=0 .
\]

Three frequencies vanish in each oxide. Both products are zero, and their ratio is undefined.

To remove the zeros, let \(M_t=M+2m\). The normalized translations in \(D\) are the three vectors \(t_\gamma\), one for each direction \(\gamma\), with components \(\sqrt{m_\kappa/M_t}\,\delta_{\alpha\gamma}\). Add \(\tau\sum_\gamma t_\gamma t_\gamma^{T}\) to \(D\), with \(\tau>0\). The translations now have eigenvalue \(\tau\), and the optical modes, being orthogonal to them, are unchanged. The new determinant is \(\tau^3\prod_{\mathrm{opt}}\omega^2\).

Multiplying by \(\mathcal M^{1/2}\) on both sides shows that the corresponding change of \(C\) is

\[
\widetilde C_{\kappa\alpha,\kappa'\beta}
=C_{\kappa\alpha,\kappa'\beta}(0)
+\frac{\tau}{M_t}m_\kappa m_{\kappa'}\delta_{\alpha\beta},
\qquad
\tau^3\prod_{\mathrm{opt}}\omega^2=\frac{\det\widetilde C}{M^3m^6}.
\]

Treat \(\widetilde C\) as a \(3\times3\) array of blocks, one row and column per atom. Adding the first two block rows to the third leaves the determinant unchanged, as does then adding the first two block columns to the third. The sums over \(C(0)\) vanish; for the row operation this uses the symmetry of \(C(0)\). The masses sum to \(M_t\). Let \(\widehat C\) be the \(6\times6\) part of \(C(0)\) for the metal and the first oxygen, \(\mu\) the column \((M,m)^T\), and \(I\) the \(3\times3\) unit matrix. Then

\[
\det\widetilde C=\det\begin{pmatrix}
\widehat C+(\tau/M_t)\,\mu\mu^T\otimes I & \tau\mu\otimes I\\
\tau\mu^T\otimes I & \tau M_tI
\end{pmatrix}.
\]

From each upper block row subtract the last block row times \(m_\kappa/M_t\). The upper right entries become \(\tau m_\kappa-\tau m_\kappa=0\), and the added term in the upper left cancels as well. The matrix is now block triangular, with determinant \((\tau M_t)^3\det\widehat C\). Dividing by \(\tau^3\),

\[
\prod_{\mathrm{opt}}\omega^2=\frac{(M+2m)^3\det\widehat C}{M^3m^6}.
\]

The matrix \(\widehat C\) contains no mass. If the six optical frequencies are positive, as in the example, their product \(P^{\mathrm{opt}}\) has the ratio

\[
\frac{P^{\mathrm{opt}}_{\mathrm{Zr}}}{P^{\mathrm{opt}}_{\mathrm{Hf}}}
=\left[\rho\,\frac{M_{\mathrm{Zr}}+2m}{M_{\mathrm{Hf}}+2m}\right]^{3/2}
=\left[1.9566\times\frac{123.222}{210.484}\right]^{3/2}=1.226 .
\]

At small nonzero \(\mathbf q\) the nine-mode ratio is still \(\rho^{3/2}\), while the optical factor tends continuously to the value just found. The acoustic factor must supply the rest:

\[
\frac{P^{\mathrm{ac}}_{\mathrm{Zr}}}{P^{\mathrm{ac}}_{\mathrm{Hf}}}
\longrightarrow
\left(\frac{M_{\mathrm{Hf}}+2m}{M_{\mathrm{Zr}}+2m}\right)^{3/2}=2.233 .
\]

In a long acoustic wave the atoms of a cell move together, so the total mass of the cell sets the inertia. Diagonalization at \(|\mathbf q|=10^{-3}(2\pi/a)\) along \((1,2,3)\) also gives 2.233, and \(1.226\times2.233=2.737\) within rounding.

### (g) Floppy and unstable crystals

**What remains of the law if \(\det C=0\) at a nonzero wavevector, or if some \(\omega^2\) are negative?**

**Solution.** Keep only the metal–oxygen springs. The energy form is then a sum of eight squares, one per bond. Requiring all eight stretches to vanish gives eight linear homogeneous equations for nine amplitudes, which have a nonzero solution at every \(\mathbf q\). For that solution \(U^\dagger CU=0\). Since \(C\) has no negative eigenvalue, it must have a zero one, and \(\det C=0\). Both products vanish, so neither is larger. At the example wavevector the lowest eigenvalue of \(C\) is zero to rounding error, and the next is 0.050 eV/Å².

Now suppose \(\det C\ne0\) but \(C\) has negative eigenvalues. A negative \(\omega^2\) describes a displacement that grows exponentially in time within the harmonic model. The determinant formula did not require positive eigenvalues, so taking absolute values gives

\[
\frac{\prod_j|\omega_j(\mathrm{Zr})|}{\prod_j|\omega_j(\mathrm{Hf})|}=\rho^{3/2}.
\]

The number of unstable modes is the same in both oxides. If \(D\) has \(n\) negative eigenvalues, their eigenvectors span an \(n\)-dimensional space on which \(e^\dagger De<0\) for every nonzero vector. No larger space has this property: one of dimension \(n+1\) would share a nonzero vector with the \((9-n)\)-dimensional span of the other eigenvectors, where \(e^\dagger De\ge0\). So \(n\) is the largest dimension of a space on which the form is negative. Because \(e^\dagger De=U^\dagger CU\) and the map from \(e\) to \(U\) is invertible, this dimension is fixed by \(C\) alone, whatever the masses.

As a test, the oxygen–oxygen spring was changed to \(-2\) eV/Å² with the other two springs and the wavevector held fixed. Each oxide then has four negative \(\omega^2\), and the ratio of the absolute products is again 2.737. Four negative factors give a positive determinant, so a positive \(\det C\) does not by itself show that a crystal is stable.

### (h) From the model to the real oxides

**Estimate how a polar field, unequal force constants and heating change the example. What carries over to the ferroelectric phase used in memory capacitors?**

**Solution.** First consider the polar field. Give the metal an effective charge \(Z_M=Z\) and each oxygen \(-Z/2\), so that the cell is neutral. A long wave has polarization \(\mathbf P=\sum_\kappa Z_\kappa\mathbf U_\kappa/\Omega\), where \(\Omega=a^3/4\) is the cell volume. Neglecting retardation, its electric field is parallel to the unit vector \(\hat{\mathbf q}\). With no free charge, the longitudinal part of \(\varepsilon_\infty\mathbf E+4\pi\mathbf P\) vanishes, where \(\varepsilon_\infty\) is the electronic permittivity. Hence \(\mathbf E=-4\pi\hat{\mathbf q}(\hat{\mathbf q}\cdot\mathbf P)/\varepsilon_\infty\). The force on an atom is \(Z_\kappa\mathbf E\), and since \(CU\) is minus the force,

\[
C^{\mathrm{pol}}_{\kappa\alpha,\kappa'\beta}
=\frac{4\pi}{\varepsilon_\infty\Omega}\,
Z_\kappa Z_{\kappa'}\,\hat q_\alpha\hat q_\beta .
\]

This term contains no mass. With the rough values \(Z=5.5\) and \(\varepsilon_\infty=5\), and \(\mathbf q\) near zero along a cube axis, it raises one HfO₂ mode from 40.5 to 82.0 meV. The product for HfO₂ grows by a factor of 2.02. If both oxides have the same charges, permittivity and cell volume, the ratio between them remains 2.737. Different charges or permittivities would count as different force constants.

Next, multiply all force constants of ZrO₂ by \(s\), leaving HfO₂ unchanged. The \(9\times9\) determinant gains \(s^9\) and its square root \(s^{9/2}\), so

\[
\frac{P_{\mathrm{Zr}}}{P_{\mathrm{Hf}}}=\rho^{3/2}s^{9/2}.
\]

For an illustrative \(s=0.95\) the ratio falls from 2.737 to 2.173, a reduction of 21 percent. The mass effect is cancelled when \(s=\rho^{-1/3}=0.80\). The product is therefore a sensitive measure of stiffness as well as of mass.

For heating, use a Grüneisen parameter \(\gamma\), defined by \(d\ln\omega=-\gamma\,d\ln\Omega\), and a linear expansion coefficient \(\alpha_L\). The volume grows by the fraction \(3\alpha_L\Delta T\). With the rough values \(\gamma=2\), \(\alpha_L=10^{-5}\) K⁻¹ and \(\Delta T=300\) K, each frequency drops by the fraction

\[
2\times3\times10^{-5}\times300=0.018 .
\]

The product is multiplied by \((1-0.018)^9=0.849\). Equal softening in both oxides cancels from the ratio. If the fractional drop is 10 percent larger in ZrO₂ than in HfO₂, the ratio becomes 2.692, which is 1.6 percent below the mass-only value. This estimate covers thermal expansion and leaves out other anharmonic shifts. It also uses one \(\gamma\) for all modes and a small interval. The pure cubic oxides are stable only above roughly 2600 K. Over \(\Delta T=2400\) K the same parameters, integrated as \(e^{-3\gamma\alpha_L\Delta T}\), give a drop of 13 percent per mode, and a 10 percent larger exponent in ZrO₂ lowers the ratio to 2.40. At such temperatures the harmonic model itself is doubtful.

The lattice constant and the springs of the example are round parameters, and the individual energies are not predictions. Real oxides break the assumption of identical force constants, and the 5 percent illustration shows how strongly this can matter. The value \(s=0.95\) is not taken from either oxide, and the real difference can be larger. With equal force constants the infrared-active transverse mode at \(\mathbf q=0\) would be higher in ZrO₂ by \(1.226^{1/3}=1.070\). Published first-principles calculations for the cubic phases place it lower in ZrO₂ than in HfO₂, outside the bounds of part (e). Harmonic first-principles calculations for both cubic oxides also give an unstable oxygen branch near the X point, which positive springs cannot reproduce. Where such a branch occurs, the law applies to absolute values, as in part (g).

The ferroelectric phase of hafnia-based films is orthorhombic, with four formula units in its primitive cell. The proof needs only a new count. There are 36 modes, and \(\det\mathcal M=M^{12}m^{24}\), so for identical, positive definite force constants at nonzero \(\mathbf q\) the ratio of the full products is \(\rho^{12/2}=\rho^6\). The geometric mean again scales as \(\rho^{6/36}=\rho^{1/6}\), or 1.118. Under these conditions, replacing all the hafnium by zirconium raises the geometric mean phonon frequency by about 12 percent in both structures. This figure is the mass effect alone. It is not a prediction for real films, where the force constants also change, and it says nothing about their polarization or switching.

## Values computed for the example and the checks

```
masses Hf, Zr, O: 178.486 91.224 15.999 u
mass ratio Hf/Zr: 1.95657
lattice constant: 5.1 angstrom
springs M-O, O-O, M-M: 4.0 3.0 2.0 eV/angstrom^2
bonds per cell M-O, O-O, M-M: [8, 6, 6]
hbar*sqrt(1 eV/angstrom^2/u): 64.654 meV
finite-difference check, max error in omega^2: 1.4e-07 eV/(angstrom^2 u)
example q in units of 2 pi/a: 0.3 0.2 0.1
det C(q): 2.74733e+08 (eV/angstrom^2)^9
HfO2 phonon energies, meV: 9.49 9.76 16.33 40.58 42.99 46.69 62.38 65.18 66.89
ZrO2 phonon energies, meV: 12.65 12.89 22.11 42.78 44.84 48.42 62.46 65.34 67.08
mode ratios Zr/Hf: 1.3334 1.3209 1.3534 1.0542 1.0432 1.0370 1.0013 1.0026 1.0029
product HfO2: 3.35072e+13 meV^9
product ZrO2: 9.17025e+13 meV^9
product ratio from frequencies: 2.73680
(M_Hf/M_Zr)^(3/2): 2.73680
geometric means HfO2, ZrO2: 31.827 35.594 meV
ratio of geometric means: 1.11836
number of random q: 200
largest relative error of product law: 5.6e-12
smallest, largest single-mode ratio: 1.0000 1.3971
upper bound sqrt(M_Hf/M_Zr): 1.3988
q=0 product ratio of six optical modes: 1.22588
q->0 product ratio of three acoustic modes: 2.23253
optical times acoustic ratio: 2.73680
M-O springs only, two lowest eigenvalues of C: -2.2e-16 0.050 eV/angstrom^2
unstable case, O-O spring: -2.0 eV/angstrom^2
unstable case, negative omega^2 in each oxide: 4
unstable case, ratio of products of |omega|: 2.73680
rough Born charge of metal, permittivity: 5.5 e, 5.0
HfO2 optical near q=0, no polar field, meV: 40.54 40.54 40.54 67.30 67.30 67.30
HfO2 optical near q=0, polar field, meV: 40.54 40.54 67.30 67.30 67.30 82.03
polar field multiplies HfO2 product by: 2.024
product ratio with polar field in both: 2.73680
ZrO2 force constants scaled by 0.95: product ratio 2.1727
scale of ZrO2 force constants that cancels mass effect: 0.7995
rough Grueneisen parameter, expansion, heating: 2.0, 1e-05 /K, 300 K
thermal drop of each frequency: 1.80 percent
heating multiplies HfO2 product by: 0.8492
product ratio if ZrO2 softens 10 percent more: 2.6920
```
